Dynamic avalanche in a GaAs p-i-n rectifier: comments in the margin

Beside "the readings". In hard recovery, avalanche sets in at V₁ = 803 V for a reverse current density J₁ = 100 A/cm², at V₂ = 269 V for J₂ = 800 A/cm², and at V₃ = 436 V for J₃ = 400 A/cm². At zero current, the capacitance C per area gives the slope S = d(C⁻²)/dV = 5.5 × 10¹⁶ cm⁴/(F² V). These data are made for the exercise. The i layer is lightly n-doped and assumed to be 100 µm thick. Its permittivity is ε = 12.87 ε₀ (compiled value, Rakita 2019). Wanted are the donor density N, the hole velocity vₚ, the critical field Ec and the power-density limit P.

Beside "holes raise the charge". The field drives holes towards the p contact. Let them carry the whole current J at constant velocity vₚ, without displacement current. Their density J/(q vₚ) is then uniform and, being positive, adds to N. The field falls linearly from its peak at the p junction to zero inside the i layer.

Beside "avalanche starts". Let onset mean that the peak field equals Ec, the same at every J. The space-charge width is w = ε Ec/(q N + J/vₚ), and the triangle's area is V = Ec w/2. Hence

V = ε Ec²/[2(q N + J/vₚ)] = P/(J + J₀),
P = ε vₚ Ec²/2, J₀ = q N vₚ.

Beside "the product V J tends to a constant". V J = P J/(J + J₀) stays below P at finite J and tends to P for J ≫ J₀. The onset curve is a hyperbola shifted by J₀.

Beside "fit the parameters". Two onset points fix two combinations:

P = V₁V₂(J₂ − J₁)/(V₁ − V₂) = 283 kW/cm²,
J₀ = (J₂V₂ − J₁V₁)/(V₁ − V₂) = 253 A/cm².

At J₂ the product V J is 76.0 % of P. The third point tests the fit: it predicts 434 V, within 1 % of V₃.

Beside "three unknowns". P and J₀ cannot separate N, vₚ and Ec; the capacitance can. For a one-sided junction with uniform N, S = 2/(q ε N), so

N = 2/(q ε S) = 1.99 × 10¹⁴ cm⁻³,
vₚ = J₀/(q N) = 7.92 × 10⁶ cm/s,
Ec = √(2P/(ε vₚ)) = 2.51 × 10⁵ V/cm.

Even at J = 0 the width 2V/Ec is 89.5 µm, which fits into the layer.

Beside "errors". Let V₁, V₂ and S have small relative errors r₁, r₂ and s; take J and ε as error-free. Differentiating the logarithms gives

δP/P = (V₁r₂ − V₂r₁)/(V₁ − V₂),
δN/N = −s,
δvₚ/vₚ = s + K(r₂ − r₁), K = P/(J₂V₂ − J₁V₁) = 2.10,
δEc/Ec = ½[(J₂V₂r₁ − J₁V₁r₂)/(J₂V₂ − J₁V₁) − s].

A shared scale error r₁ = r₂ drops out of vₚ but passes fully into P.

For independent standard errors of 1 % in each voltage and 2 % in S, adding squares gives 1.6 % for P, 2 % for N, 3.6 % for vₚ and 1.3 % for Ec.